# Absorption and the Mott point of a Hulthén-screened exciton

## Problem

An electron and a hole of isotropic masses attract each other in a direct-gap crystal. Their reduced mass is $m_r$, the exciton radius is $a=4\pi\varepsilon_0\varepsilon\hbar^2/(m_re^2)$ and the exciton Rydberg is $E_0=\hbar^2/(2m_ra^2)$. Lengths are in $a$, and energies $x$ are in $E_0$, measured from the gap as shifted by the plasma. Screening by free carriers is modelled by the Hulthén potential

$$\frac{V}{E_0}=-\frac{2\delta}{e^{\delta r}-1},\qquad \delta=\frac2g .$$

A photon creates the pair at zero separation, so a dipole-allowed spectrum is governed by

$$D(x)=4\pi^2\sum_j|\Phi_j(0)|^2\,\delta(x-x_j),$$

where $\Phi_j$ are the normalized states of relative motion. Only s states contribute. With $\Phi=u/(\sqrt{4\pi}\,r)$, $|\Phi(0)|^2=u'(0)^2/4\pi$.

1. Find the s levels and the $g$ at which the last one disappears.
2. Find $D(x)$, and its form with Lorentzian broadening.
3. Build the Banyai-Koch absorption coefficient.
4. Relate $g$ to the Yukawa potential $-2e^{-\kappa r}/r$ by equating $\int r|V|\,dr$, and compare the two Mott points.
5. Evaluate the result for a GaAs-like crystal at 77 K.

## Hints

- Use $z=e^{-\delta r}$ and extract the decaying factor from $u$.
- The logarithmic derivative of the decaying solution at the origin contains both bound and continuum weights.
- At a threshold, the zero-energy solution becomes flat at large $r$.

## Solution

### 1. Levels

The radial equation is $u''+[x+2\delta/(e^{\delta r}-1)]u=0$. Let $\theta=z\,d/dz$; then $d/dr=-\delta\theta$. Write $x=-\delta^2\nu^2$ with $\mathrm{Re}\,\nu>0$, and divide by $\delta^2$:

$$\theta^2u-\nu^2u+g\frac{z}{1-z}u=0 .$$

Put $u=z^\nu F$, so that $\theta u=z^\nu(\theta+\nu)F$. Multiplication by $1-z$ gives

$$\theta(\theta+2\nu)F=z(\theta^2+2\nu\theta-g)F=z(\theta+A)(\theta+B)F,$$

with $A,B=\nu\pm\sqrt{\nu^2+g}$. This is the equation of ${}_2F_1(A,B;C;z)$ with $C=1+2\nu$. Since $C-A=1+B$, $C-B=1+A$ and $C-A-B=1$, Gauss's value at $z=1$ is

$$f\equiv u(r=0)=\frac{\Gamma(1+2\nu)}{\Gamma(1+A)\Gamma(1+B)} .$$

A bound state needs $f=0$. As $A>0$, this requires $B=-n$, $n=1,2,\dots$ Then $\nu^2+g=(\nu+n)^2$, so $\nu=(g-n^2)/2n$, and

$$x_n=-\frac{4}{g^2}\frac{(g-n^2)^2}{4n^2}=-\left(\frac1n-\frac ng\right)^2,\qquad n^2<g .$$

The condition comes from $\nu>0$; without it the formula would produce spurious levels. The last level disappears at $g=1$.

### 2. Spectrum

**Slope at the origin.** Differentiating the series gives $F'(z)=(AB/C)\,{}_2F_1(A+1,B+1;C+1;z)$. Here $C+1$ equals the sum of the first two parameters, $p=A+1$ and $q=B+1$. The series coefficients then tend to $G/j$, with $G=\Gamma(p+q)/[\Gamma(p)\Gamma(q)]$, so near $z=1$ the sum is $-G\ln(1-z)+K$.

To find $K$, raise the third parameter by a small $\epsilon$. The coefficients now fall as $G[1+\epsilon\psi(p+q)]j^{-1-\epsilon}$, where $\psi$ is the digamma function. With $\zeta(1+\epsilon)=1/\epsilon+\gamma+\dots$, the sum at $z=1$ is $G[1/\epsilon+\gamma+\psi(p+q)]+K$. Gauss's formula gives $G[1/\epsilon-\gamma+\psi(p+q)-\psi(p)-\psi(q)]$. Hence $K=-G[2\gamma+\psi(p)+\psi(q)]$.

The prefactor is $(AB/C)G=ABf=-gf$. With $u'=-\delta\theta u$, $1-z\approx\delta r$ and $g\delta=2$,

$$\frac{u'(r)}{f}\to M(x)-2[\ln(\delta r)+2\gamma],\qquad M=-\delta\nu-2[\psi(1+A)+\psi(1+B)] .$$

The separated term is real and independent of energy.

**Bound weights.** Differentiating the radial equation with respect to $x$ gives $(u'\partial_xu-u\,\partial_xu')'=u^2$. Integrated from 0 to $\infty$ at a level, where $f=0$, it gives $\int u^2dr=-u'(0)\partial_xf$. The normalized weight is therefore $w_n=u'(0)^2/\int u^2dr=-u'(0)/\partial_xf$, and $M\approx-w_n/(x-x_n)$ near the level.

Near $B=-n$, $\psi(1+B)\approx-1/(B+n)$, so $M\approx2/(B+n)$ and $w_n=-2/(dB/dx)$. From $dB/d\nu=1-\nu/(\nu+n)=n/(\nu+n)$ and $dx/d\nu=-2\delta^2\nu$,

$$w_n=\frac{4\delta^2\nu(\nu+n)}{n}=\frac{16}{g^2n}\,\frac{(g-n^2)(g+n^2)}{4n^2}=\frac4n\left(\frac1{n^2}-\frac{n^2}{g^2}\right).$$

**Continuum.** For $x=k^2>0$ the solution is outgoing, $u\to e^{ikr}$, with $\nu=-ik/\delta$. The quantity $\mathrm{Im}(u^*u')$ does not depend on $r$. It is $k$ at infinity and $|f|^2\,\mathrm{Im}M$ at the origin, so $\mathrm{Im}M=kS$ with $S=1/|f|^2$.

To see that $S$ is the contact enhancement, take the real solution $v$ with $v(0)=0$, $v'(0)=1$, and write $v=cu+c^*u^*$. The Wronskian $v'u-vu'$ is $f$ at the origin and $-2ikc^*$ at infinity. Thus $v$ has amplitude $2|c|=|f|/k$, against $1/k$ for a free wave. In a sphere of large radius $R$, a normalized state has $u'(0)^2=(2/R)k^2S$, and there are $R\,dk/\pi$ states in $dk=dx/2k$. Their weight per unit $x$ is $kS/\pi$. As $D=\pi\sum_ju_j'(0)^2\delta(x-x_j)$, the continuum part is $kS$.

Let $q=gk/2$ and $s=\sqrt{g-q^2}$, so $A,B=-iq\pm s$. For real $s$ put $w=s-iq$. The reflection formula $\Gamma(1+w)\Gamma(1-w)=\pi w/\sin\pi w$, used for $w$ and $w^*$ with $|w|^2=g$, gives

$$|\Gamma(1+A)\Gamma(1+B)|^2=\frac{\pi^2g}{|\sin\pi w|^2}=\frac{2\pi^2g}{\cosh2\pi q-\cos2\pi s}.$$

Division by $|\Gamma(1-2iq)|^2=2\pi q/\sinh2\pi q$ yields $S$; analytic continuation in $q$ covers imaginary $s$. Altogether

$$D=\pi\sum_{n^2<g}w_n\delta(x-x_n)+\theta(x)\frac{2\pi\sinh(\pi gk)}{\cosh(\pi gk)-\cos\!\left(2\pi\sqrt{g-g^2k^2/4}\right)},$$

where $\theta(x)$ is the unit step.

For $g\to\infty$, $s\approx i(q-1/k)$, and the continuum becomes $2\pi/(1-e^{-2\pi/k})$, the Coulomb result. It starts at $2\pi$, whereas at finite $g$ the continuum starts at zero, or diverges if $\sqrt g$ is an integer.

**Broadening.** $M$ is analytic for $\mathrm{Im}\,x>0$ and grows only as $\sqrt{|x|}$, so Poisson's integral applies. Convolution of $D$ with a Lorentzian of half-width $\eta$ gives $D_\eta(x)=\mathrm{Im}\,M(x+i\eta)$, lines and continuum together.

### 3. Absorption coefficient

A vector potential of amplitude $A_0$ causes transitions at the rate $(2\pi/\hbar)(eA_0/2m_0)^2|p|^2\delta(E-\hbar\omega)$ and carries intensity $n_rc\varepsilon_0\omega^2A_0^2/2$, with $n_r$ the refractive index. Absorbed power per volume over intensity gives the prefactor $\pi e^2/(n_rc\varepsilon_0m_0^2\omega)$.

Define $E_P$ by $|\langle S|p_x|X\rangle|^2=m_0E_P/2$. The projector on the $J=3/2$ valence states is $(\mathbf L\cdot\mathbf S/\hbar^2+1)/(3/2)$. In a real p orbital of fixed spin $\langle\mathbf L\rangle=0$, so heavy and light holes take $2/3$ of the strength. Two spins give $2m_0E_P/3$. The pair density is $D_\eta/(4\pi^2a^3E_0)$.

For free pairs, with occupations $f_e$, $f_h$ and $y=(\hbar\omega-\mu)/kT$, where $\mu$ is the total pair chemical potential, $f_ef_h=e^{-y}(1-f_e)(1-f_h)$. Therefore

$$1-f_e-f_h=[(1-f_e)(1-f_h)+f_ef_h]\tanh(y/2).$$

The Banyai-Koch form keeps the tanh, which changes sign at $\hbar\omega=\mu$, and replaces the bracket by one. With $\mu$ above the gap, this marks the change from gain to absorption. With $\mu$ below the gap, it produces an artificial gain in the Lorentzian tail, peaking near 94 cm$^{-1}$ in the example below at $10^{17}$ cm$^{-3}$. This is small beside the continuum absorption, but not beside the gap absorption when $\mu$ lies just below the gap. The result is

$$\alpha=\frac{\pi e^2}{n_rc\varepsilon_0m_0^2\omega}\,\frac{2m_0E_P}{3}\,\frac{D_\eta(x)}{4\pi^2a^3E_0}\tanh\frac{\hbar\omega-\mu}{2kT}.$$

### 4. Mott points

The Yukawa integral is $2/\kappa$. The Hulthén integral is $(2/\delta)\int_0^\infty t\,dt/(e^t-1)=\pi^2/3\delta$. Equality gives $\delta=\pi^2\kappa/6$; restoring $a$,

$$g=\frac{12}{\pi^2\kappa a},\qquad g=1:\ \kappa a=\frac{12}{\pi^2}=1.216 .$$

For the Yukawa potential, $u''=-2e^{-\kappa r}u/r$ was integrated numerically from $u(0)=0$, and $\kappa$ adjusted until the slope vanished at large $r$. This gives $\kappa a=1.191$. The matched Hulthén point is 2.1% higher. The agreement belongs to the matching rule: $g=1$ alone fixes no value of $\kappa$.

### 5. GaAs-like crystal at 77 K

Rough typical inputs are $m_e=0.067\,m_0$, $m_h=0.50\,m_0$, $\varepsilon=12.9$, gap 1.51 eV, $E_P=25$ eV, $n_r=3.6$ and half-width 0.5 meV. They give $E_0=4.83$ meV, $a=11.55$ nm and $kT=6.64$ meV.

A slow potential changes each carrier density in proportion to $\partial n/\partial\mu$. Poisson's equation then gives $\kappa^2=(e^2/\varepsilon_0\varepsilon)(\partial n_e/\partial\mu_e+\partial n_h/\partial\mu_h)$. At $n=10^{16}$ cm$^{-3}$ free pairs, the nondegenerate value $\kappa^2=2ne^2/(\varepsilon_0\varepsilon kT)$ gives $\kappa a\approx0.75$; Fermi statistics lowers it to 0.740. Hence $g=1.644$, and the binding is $(1-1/1.644)^2\times4.83=0.74$ meV. The Yukawa potential with the same $\kappa$ gives 0.58 meV; at $10^{15}$ cm$^{-3}$ the two values are 3.13 and 2.90 meV.

At small detuning and $\tanh\approx1$, the inputs give $\alpha\approx2.3\times10^3D_\eta$ cm$^{-1}$. At $10^{15}$ cm$^{-3}$, the 1s line alone contributes $D_\eta=w_1/\eta=3.848/(0.5/4.83)\approx37$, or $8.5\times10^4$ cm$^{-1}$; the full spectrum, continuum included, gives $8.6\times10^4$ cm$^{-1}$.

| free pairs (cm$^{-3}$) | $\kappa a$ | binding (meV) | $\alpha$ at 1s ($10^4$ cm$^{-1}$) | $\alpha$ at gap ($10^4$ cm$^{-1}$) |
|---|---|---|---|---|
| $1.0\times10^{15}$ | 0.237 | 3.13 | 8.6 | 1.35 |
| $1.0\times10^{16}$ | 0.740 | 0.74 | 5.8 | 2.3 |
| $2.84\times10^{16}$ | 1.216 | 0 | none | 2.1 |
| $1.0\times10^{17}$ | 2.123 | none | none | 0.21 |

The width is held fixed, although in a real crystal collisions broaden the line as the density rises. The peak values depend strongly on it: with a half-width of 2 meV, both entries in the second row become about $1.9\times10^4$ cm$^{-1}$ and the line spreads into a broad hump at the edge, still more than a third above the absorption 10 meV higher. At the 0.5 meV used in the table, in the second row the gap lies within the tail of the 1s line, which supplies about $1.7\times10^4$ cm$^{-1}$ there. The Mott density is $2.84\times10^{16}$ cm$^{-3}$ for Hulthén and $2.72\times10^{16}$ for Yukawa, a 4.6% difference, because $n$ varies nearly as $\kappa^2$.

**The real crystal.** The exciton binding of GaAs is roughly 4 meV, so the model scale is reasonable, but its single hole mass is a larger error than the choice of potential. Averaging the inverse heavy- and light-hole masses ($0.50$ and $0.08\,m_0$) gives $E_0=3.7$ meV and moves the Yukawa Mott density to $1.5\times10^{16}$ cm$^{-3}$, with the screening response unchanged. Band filling also matters: at $g=1$ and the gap, $1-f_e-f_h=0.60$, while the tanh is 0.97. At $10^{17}$ cm$^{-3}$ the two are 0.15 and 0.55, so the filling factor alone makes the gap absorption in the last row about 3.6 times too large. The pair equation omits this blocking of the attraction. Multiplying the Yukawa attraction by $1-f_e-f_h$ in momentum space, with the screening response unchanged, lowers its Mott density from $2.7\times10^{16}$ to about $1.8\times10^{16}$ cm$^{-3}$, so the digits quoted above describe the model and not the crystal. The formula for $\kappa$ also assumes a potential that varies slowly over the electron thermal wavelength, which is not satisfied here. Using the wave-vector-dependent static response of free carriers instead, without blocking, raises the Yukawa Mott density from $2.7\times10^{16}$ to about $2.9\times10^{16}$ cm$^{-3}$, a shift larger than the difference between the two potentials. The plasmon energy at the Mott density, 7.2 meV, is comparable with $E_0$, so static screening has no small parameter. At $10^{15}$ cm$^{-3}$ it is only 1.35 meV, below the tabulated binding; the carriers then cannot follow the internal motion of the pair, so static screening is not justified in the first row either. This does not restore the binding. At weak screening the Yukawa binding is $1-2\kappa a+\tfrac32(\kappa a)^2+\dots$ in $E_0$, and the leading loss $2\kappa a$ is the lowering of the gap toward a nearly fixed line. Whether dynamic screening gives more or less binding than the table depends on how it shifts and broadens the gap, which this model does not decide. The estimated gap shrinkage $2E_0\kappa a=11.7$ meV affects absolute line positions, which are not predicted here. The listed densities count free pairs only. An ideal-gas Saha estimate gives 0.48 bound pairs per free pair at $10^{16}$ cm$^{-3}$, but the binding there is only $0.11\,kT$. In the Hulthén model, changes in the s-wave scattering states then cancel about half of the bound-state term, while higher partial waves add to the total, so this number is not a reliable exciton count. At 300 K, with the other inputs fixed, the Yukawa Mott density is $1.0\times10^{17}$ cm$^{-3}$ and $E_0/kT$ is only 0.19.

## Variation 1: match at short range

*Equate the constant terms at small $r$ instead.* The potentials are $-2/r+\delta$ and $-2/r+2\kappa$, so $\delta=2\kappa$ and $g=1/(\kappa a)$. Now $g=1$ means $\kappa a=1$, 16% below the Yukawa threshold, and the Mott density falls to $1.9\times10^{16}$ cm$^{-3}$. Bindings in $E_0$ show what each rule preserves:

| $\kappa a$ | Yukawa | equal integral | short range |
|---|---|---|---|
| 0.2 | 0.654 | 0.698 | 0.640 |
| 0.5 | 0.296 | 0.347 | 0.250 |
| 1.0 | 0.021 | 0.032 | 0 |

At weak screening the state is compact and feels mainly the constant shift, so short-range matching is better. Near threshold the state extends through the whole potential, and the integral rule places the Mott point better.

## Variation 2: the absorption edge at the Mott point

*Does the spectrum jump when the last level disappears?* For $k\to0$ and $\sqrt g$ not an integer, $\sinh(\pi gk)\approx\pi gk$ and the denominator tends to $2\sin^2(\pi\sqrt g)$. Thus

$$S(0)=\frac{\pi^2g}{\sin^2(\pi\sqrt g)},$$

and the continuum $kS$ starts as $\sqrt x$. At $g=1$, $\sqrt{1-k^2/4}\approx1-k^2/8$, so $1-\cos$ is of order $k^4$, while $\cosh(\pi k)-1\approx\pi^2k^2/2$. Hence

$$S\approx\frac{2\pi}{k}\,\frac{\pi k}{\pi^2k^2/2}=\frac4{k^2},\qquad kS\approx\frac4{\sqrt x}.$$

The vanishing bound line is replaced by a zero-energy resonance. With the example's half-width, changing $g$ from 1.001 to 0.999 alters $D_\eta$ by at most 0.64% of its peak over the range examined, $-2\le x\le4$. The Mott point is a threshold for a bound state, and the broadened absorption passes through it smoothly. Most of the main numerical values are collected in the output below.

## Computed values

```
Test g=6.5: 1s binding formula 0.715976, diag 0.715976 E0
Test g=6.5: 2s binding formula 0.036982, diag 0.036982 E0
Test g=6.5: 1s weight formula 3.90533, diag 3.90533
Largest relative error of continuum factor: 4.5e-10
Hulthen threshold found by integration: g = 1.000000
Yukawa threshold: kappa a = 1.19061
g=1 with equal integral of r|V|: kappa a = 1.21585
Its excess over Yukawa: 2.12 %
g=1 with equal short-range constant: kappa a = 1.00000
Its deficit from Yukawa: 16.01 %
Integral of r|V|/E0 at threshold: Hulthen 1.6449, Yukawa 1.6798 a^2
kappa a 0.2: binding Yukawa 0.6536, equal-integral 0.6981, short-range 0.6400 E0
kappa a 0.5: binding Yukawa 0.2962, equal-integral 0.3466, short-range 0.2500 E0
kappa a 0.8: binding Yukawa 0.0894, equal-integral 0.1170, short-range 0.0400 E0
kappa a 1.0: binding Yukawa 0.0206, equal-integral 0.0315, short-range 0.0000 E0
Spectrum change from g=1.001 to 0.999: 0.64 % of peak
Input masses: electron 0.067, hole 0.5, light hole 0.08 m0
Input: eps 12.9, gap 1.51 eV, E_P 25.0 eV, index 3.6
Input: T 77.0 K, half-width 0.5 meV
Reduced mass 0.0591 m0, E0 4.831 meV, a 11.55 nm, kT 6.635 meV
Mott density, Yukawa threshold: 2.718e+16 cm^-3
Mott density, equal-integral g=1: 2.843e+16 cm^-3
Mott density, short-range g=1: 1.875e+16 cm^-3
n 1.00e+15 cm^-3: kappa a 0.237, g 5.126, 1s binding 3.130 meV
  1s weight 3.848, pair chem. pot. -73.5 meV
  alpha at 1s (or gap), gap, +5, +20 meV: 86106, 13521, 14286, 14727 cm^-1
n 1.00e+16 cm^-3: kappa a 0.740, g 1.644, 1s binding 0.741 meV
  1s weight 2.520, pair chem. pot. -42.6 meV
  alpha at 1s (or gap), gap, +5, +20 meV: 57962, 23409, 14441, 14484 cm^-1
n 2.84e+16 cm^-3: kappa a 1.216, g 1.000, 1s binding 0.000 meV
  1s weight 0.000, pair chem. pot. -27.9 meV
  alpha at 1s (or gap), gap, +5, +20 meV: 20871, 20871, 14717, 14205 cm^-1
n 1.00e+17 cm^-3: kappa a 2.123, g 0.573, 1s binding 0.000 meV
  1s weight 0.000, pair chem. pot. -8.2 meV
  alpha at 1s (or gap), gap, +5, +20 meV: 2102, 2102, 9086, 13034 cm^-1
At g=1: band-edge occupations electron 0.375, hole 0.024
At g=1, gap: 1-fe-fh 0.601, tanh factor 0.971
At g=1: gap shrinkage estimate 2 E0 kappa a = 11.7 meV
At g=1: plasmon energy 7.17 meV
Mean inverse hole mass: E0 3.69 meV, a 15.14 nm
Mean inverse hole mass: Yukawa Mott density 1.53e+16 cm^-3
Saha bound/free pair ratio at 1e16 cm^-3 free pairs: 0.48
Density where pair chemical potential reaches gap: 1.56e+17 cm^-3
At 300 K: Yukawa Mott density 1.02e+17 cm^-3, E0/kT 0.187
```
